**Gailitis average below an excitation threshold**

**Statement**

An electron collides with a positive ion. Let c be the one channel that closes when the energy E falls below the threshold E_c, and let i and j be channels open on both sides of it. Let χ be the unitary scattering matrix of all these channels just above E_c, with |χ_cc| < 1. Below E_c the open-channel matrix S depends on the effective quantum number ν of the closed channel, and its average over one cycle of ν is

⟨|S_ij|²⟩ = |χ_ij|² + |χ_ic|² |χ_cj|² / (1 − |χ_cc|²).  (1)

An equivalent form is

⟨|S_ij|²⟩ = |χ_ij|² + |χ_cj|² B_i, with B_i = |χ_ic|² / Σ_k |χ_kc|²,  (2)

where k runs over the open channels. The probability |χ_cj|² of exciting c above threshold is shared below threshold among the open channels with branching ratios B_i. For i ≠ j the averaged inelastic cross section therefore steps down as E rises through E_c, provided that χ_ic and χ_cj are both nonzero.

**Conventions and premises**

The element S_ij is the amplitude from channel j to channel i. The ion has charge qe, with q = 3 for C³⁺. Ry is the Rydberg energy, half the Hartree energy. Below threshold,

E = E_c − q² Ry/ν².  (3)

1. Outside a core region the channels are uncoupled, and the electron moves in the attractive Coulomb potential of the ion plus the centrifugal term. Its radial function in channel i is a_i φ_i⁻ − b_i φ_i⁺, where φ⁻ is the incoming and φ⁺ the outgoing Coulomb wave in an open channel.

2. The core imposes b = χa on the amplitudes of all channels, including c. The matrix χ is unitary and is treated as constant over the energies considered, on both sides of E_c. Above E_c every channel is open, so S = χ.

3. Below E_c the waves of channel c, with orbital quantum number l, are continued by the connection formula of quantum defect theory:

φ_c^± = exp[±iπ(ν − l)] (G ∓ iD).  (4)

Here G grows exponentially at large r and D decays.

4. A physical solution below E_c contains no growing part in channel c.

**Proof**

*Step 1: closing the channel.* Insert (4) into a_c φ_c⁻ − b_c φ_c⁺. By premise 4 the coefficient of G vanishes:

a_c exp[−iπ(ν − l)] − b_c exp[iπ(ν − l)] = 0.

Since l is an integer, exp(−2πil) = 1, and therefore

a_c = ζ b_c, with ζ = exp(2πiν).  (5)

Let the incoming wave have unit amplitude in open channel j and zero amplitude in the other open channels. Row c of b = χa reads

b_c = χ_cj + χ_cc a_c.

Multiplication by ζ and use of (5) give a_c = ζ(χ_cj + χ_cc a_c), so

a_c = ζ χ_cj / (1 − ζ χ_cc).

The denominator is nonzero because |ζ χ_cc| = |χ_cc| < 1. Row i of b = χa then gives the open-channel amplitude:

S_ij = b_i = χ_ij + χ_ic χ_cj ζ / (1 − χ_cc ζ).  (6)

*Step 2: expansion in cycles.* Because |χ_cc ζ| < 1, the geometric series gives

S_ij = χ_ij + χ_ic χ_cj Σ_{m≥0} χ_cc^m ζ^(m+1).  (7)

The series converges absolutely and uniformly in ν, so its product with its complex conjugate may be integrated term by term.

*Step 3: averaging.* For integer p,

∫₀¹ ζ^p dν = 1 if p = 0, and 0 otherwise.

The first term of (7) has power zero and every other term has a positive power, so the cross terms with χ_ij average to zero. Among the remaining products, those with equal powers survive. Hence

⟨|S_ij|²⟩ = |χ_ij|² + |χ_ic|² |χ_cj|² Σ_{m≥0} |χ_cc|^(2m).

The sum equals 1/(1 − |χ_cc|²), which proves (1).

*Step 4: branching ratios.* Column c of the unitary matrix χ has unit norm:

Σ_k |χ_kc|² + |χ_cc|² = 1.

Thus 1 − |χ_cc|² = Σ_k |χ_kc|², which turns (1) into (2). The B_i add up to 1. Summing (2) over the open channels i gives

Σ_i ⟨|S_ij|²⟩ = Σ_i |χ_ij|² + |χ_cj|² = 1,

by the unit norm of column j. The average conserves flux.

*Step 5: from ν to energy.* Equation (3) gives dE = 2q² Ry ν⁻³ dν. The energy average over the cycle n ≤ ν ≤ n + 1 therefore carries the weight ν⁻³, which lies between (n + 1)⁻³ and n⁻³. Since |S_ij|² ≥ 0, these bounds imply

[n/(n + 1)]³ ⟨|S_ij|²⟩ ≤ ⟨|S_ij|²⟩_E ≤ [(n + 1)/n]³ ⟨|S_ij|²⟩.  (8)

Both outer factors tend to 1 as n → ∞, that is, as E approaches E_c from below. The energy average then has the limit (1).

*Step 6: the cross-section step.* For i ≠ j, the contribution of one total orbital angular momentum L and total spin S_t, with one channel for each of the two ion states, is

σ(j→i) = (π w/k_j²) |S_ij|², with w = (2L + 1)(2S_t + 1) / [2(2L_j + 1)(2S_j + 1)].  (9)

Here k_j is the incident wave number, and L_j and S_j belong to the initial ion state. Since k_j is continuous at E_c and the width of a cycle tends to zero there, (1) gives

⟨σ⟩_below − σ_above = (π w/k_j²) |χ_ic|² |χ_cj|² / (1 − |χ_cc|²) ≥ 0.  (10)

This is the height of the downward step with rising energy. ∎

**Illustration: 2s–2p excitation of C³⁺ below the 3s threshold**

Take the partial wave with L = 0 and S_t = 0. Angular momentum coupling permits one channel for each of the ion states 2s, 2p and 3s:

- channel 1: C³⁺(2s) + s electron, open;
- channel 2: C³⁺(2p) + p electron, open;
- channel c: C³⁺(3s) + s electron, closed below E_c.

The model assumes that all other channels, including those of 3p and 3d, are decoupled from these three. It places the 3s threshold at an assumed 37.5 eV above the 2s state. The short-range coupling is an assumed real symmetric matrix K, in the order 1, 2, c:

K₁₁ = 0.6, K₁₂ = 0.4, K₂₂ = 0.5,
K₁c = 0.3, K₂c = 0.4, K_cc = 0.5.

Set χ = (1 + iK)(1 − iK)⁻¹. Since K is real and symmetric, χ† = (1 + iK)⁻¹(1 − iK). All factors are functions of K and commute, so χ†χ = 1, as premise 2 requires.

For the transition from 2s to 2p, j = 1 and i = 2. The model gives:

| Quantity | Value |
|---|---|
| Direct probability \|χ₂₁\|² | 0.238 |
| Probability of exciting 3s above threshold, \|χ_c1\|² | 0.129 |
| Branching ratio B₂ to 2p | 0.659 |
| Average below threshold, equation (2) | 0.323 |

Direct numerical integration of |S₂₁|² from (6) over 0 ≤ ν ≤ 1 gives 0.323, in agreement with the closed result.

For a finite cycle, take n = 20. By (3) its energy width is 28.5 meV, and the energy average with weight ν⁻³ is 0.320. This lies within the bounds (8).

The initial 2s state has L_j = 0 and S_j = 1/2, so w = 1/4. At threshold k₁² = 2m_e E_c/ħ², with E_c measured from the 2s state. With a₀ the Bohr radius, equations (9) and (10) give for this partial wave:

- just above the 3s threshold: σ(2s→2p) = 0.0679 a₀²;
- averaged just below it: ⟨σ(2s→2p)⟩ = 0.0921 a₀²;
- downward step with rising energy: 0.0242 a₀².

The averaged partial cross section below threshold is 1.36 times its value above. These numbers belong to the assumed three-channel model.